# Slowest hydrogen loss from a film with one blocked face: a program that tests the result

```python
"""
Hydrogen loss from a film with one blocked and one absorbing face.
Result under test: the slowest time constant is tau = 4 L^2 / (pi^2 D).
L: film thickness (nm), D: diffusivity (nm^2/s), c: concentration,
x: depth measured from the blocked face (x = 0) to the open face (x = L).
Formulas from the continuous problem are compared with a finite-volume
balance of hydrogen among thin cells, and with a lattice hopping model.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------- inputs ----------------
L = 50.0                       # nm
D_cm = 1e-15                   # cm^2/s
D = D_cm * 1e14                # nm^2/s
T = 473.0                      # K, anneal temperature
kT = Boltzmann * T / elementary_charge      # eV
hop = 0.25                     # nm, hop length
surface_barrier = 0.10         # eV, extra barrier for leaving the surface
drop = 0.05                    # V, potential drop across the film
attempt = 1e13                 # 1/s, attempt frequency of trap release
trap_energies = (1.4, 1.7)     # eV
trap_ratio = 1.0               # trapped/free population at equilibrium
barrier_ratio = 1e-3           # diffusivity of barrier layer / D
activation = 1.0               # eV, activation energy of D
N = 200                        # number of cells


def loss_matrix(dx, diff, left=0.0, right=np.inf, drift=0.0):
    """Matrix A of dc/dt = -A c. left, right: exchange velocities of the
    faces (0 = blocked, inf = perfectly absorbing); drift: velocity to +x."""
    n = len(dx)
    A = np.zeros((n, n))
    for i in range(n - 1):
        g = 1 / (dx[i] / (2 * diff[i]) + dx[i + 1] / (2 * diff[i + 1]))
        out, back = g + drift / 2, -g + drift / 2
        A[i, i] += out / dx[i]
        A[i, i + 1] += back / dx[i]
        A[i + 1, i] -= out / dx[i + 1]
        A[i + 1, i + 1] -= back / dx[i + 1]
    if left > 0:
        A[0, 0] += 1 / (dx[0] / (2 * diff[0]) + 1 / left) / dx[0]
    if right > 0:
        A[-1, -1] += 1 / (dx[-1] / (2 * diff[-1]) + 1 / right) / dx[-1]
    return A


def film(thickness=L, **faces):
    return loss_matrix(np.full(N, thickness / N), np.full(N, D), **faces)


def slowest_time(A):
    return 1 / np.min(np.linalg.eigvals(A).real)


def close(a, b, tol=1e-4):
    return abs(a / b - 1) < tol


# ---------------- slowest mode and its neighbours ----------------
tau = 4 * L**2 / (np.pi**2 * D)
A = film()
rates = np.sort(np.linalg.eigvalsh(A))
tau_numeric = 1 / rates[0]
assert close(tau_numeric, tau)
for n in range(4):
    assert close(1 / rates[n], tau / (2 * n + 1)**2, 5e-4)
tau_two_open = slowest_time(film(left=np.inf))
assert close(tau_two_open, tau / 4)
tau_thick = 4 * (1.1 * L)**2 / (np.pi**2 * D)
assert close(slowest_time(film(1.1 * L)), tau_thick)


# ---------------- retained fraction, uniform start ----------------
def retained(t):
    m = 2 * np.arange(300) + 1
    return np.sum(8 / (np.pi * m)**2 * np.exp(-m**2 * t / tau))


uniform = np.ones(N) / N
for s in (0.05, 0.3, 1.0, 2.5):
    assert close(np.sum(expm(-A * s * tau) @ uniform), retained(s * tau))
mean_time = L**2 / (3 * D)
assert close(np.sum(np.linalg.solve(A, uniform)), mean_time)
times = {f: brentq(lambda t: retained(t) - f, 1e-3 * tau, 20 * tau)
         for f in (np.exp(-1), 0.1, 0.01)}
for f, t in times.items():
    assert close(np.sum(expm(-A * t) @ uniform), f)

# ---------------- other starting profiles ----------------
P1, P3, P4 = (expm(-A * s * tau) for s in (1, 3, 4))
layer_fraction, layer_weight = [], []
for lo, hi in ((0, N // 10), (N - N // 10, N)):
    start = np.zeros(N)
    start[lo:hi] = 1 / (hi - lo)
    a, b = lo / N, hi / N
    mean_cos = (2 / np.pi) * (np.sin(np.pi * b / 2)
                              - np.sin(np.pi * a / 2)) / (b - a)
    weight = 4 / np.pi * mean_cos
    m3, m4 = np.sum(P3 @ start), np.sum(P4 @ start)
    assert close(tau / np.log(m3 / m4), tau)
    assert close(m3 * np.exp(3), weight)
    layer_fraction.append(np.sum(P1 @ start))
    layer_weight.append(weight)


# ---------------- slow release at the open face ----------------
def tau_surface(velocity):
    B = velocity * L / D
    q = brentq(lambda y: y * np.sin(y) - B * np.cos(y), 1e-9, np.pi / 2)
    return L**2 / (D * q**2)


surface_tau = []
for barrier in (0.0, surface_barrier):
    factor = np.exp(-barrier / kT)
    velocity = D / hop * factor
    result = tau_surface(velocity)
    assert close(slowest_time(film(right=velocity)), result)
    # lattice walker: equal hops inside, last site leaves at reduced rate
    sites = int(round(L / hop))
    rate = D / hop**2
    W = rate * (2 * np.eye(sites) - np.eye(sites, k=1)
                - np.eye(sites, k=-1))
    W[0, 0] = rate
    W[-1, -1] = rate + rate * factor
    # the face position is uncertain by about half a hop, hence this tolerance
    assert close(slowest_time(W), result, 1.3 * hop / L)
    surface_tau.append(result)
limit_barrier = kT * np.log(L / hop)


# ---------------- drift of charged hydrogen ----------------
def tau_drift(p):
    low, high = (np.pi / 2, np.pi) if p > 0 else (1e-6, np.pi / 2)
    q = brentq(lambda y: y * np.cos(y) + p / 2 * np.sin(y), low, high)
    return L**2 / (D * (q**2 + p**2 / 4))


p_drop = drop / kT
drift_tau = [tau_drift(p_drop), tau_drift(-p_drop)]
for p, value in zip((p_drop, -p_drop), drift_tau):
    assert close(slowest_time(film(drift=p * D / L)), value)

# ---------------- trapping ----------------
trap_release, trap_tau = [], []
for energy in trap_energies:
    r = attempt * np.exp(-energy / kT)
    capture = trap_ratio * r
    S = 1 / tau + capture + r
    # smaller root, written so that no digits cancel
    slow = 2 * (r / tau) / (S + np.sqrt(S**2 - 4 * r / tau))
    one = np.eye(N)
    full = np.block([[A + capture * one, -r * one],
                     [-capture * one, r * one]])
    assert close(slowest_time(full), 1 / slow)
    trap_release.append(1 / r)
    trap_tau.append(1 / slow)
equal_energy = kT * np.log(attempt * tau)

# ---------------- imperfect blocking ----------------
q_leak = np.pi / 2 / np.sqrt(0.9)
leak = -q_leak / np.tan(q_leak) * D / L
assert close(slowest_time(film(left=leak)), 0.9 * tau)

Db = barrier_ratio * D
depth = 10.0                   # nm of barrier, many diffusion lengths
uptake_bound = 2 * np.sqrt(Db * tau / np.pi) / L
dxb = np.full(N, depth / N)
# a slab emptied through one face loses what an empty slab would take up
slab = expm(-loss_matrix(dxb, np.full(N, Db)) * tau) @ np.ones(N)
assert close((depth - np.sum(slab * dxb)) / L, uptake_bound, 5e-3)
dx2 = np.concatenate([dxb, np.full(N, L / N)])
diff2 = np.concatenate([np.full(N, Db), np.full(N, D)])
c2 = np.concatenate([np.zeros(N), np.ones(N)])
c2 = expm(-loss_matrix(dx2, diff2) * tau) @ c2
uptake = np.sum(c2[:N] * dxb) / L
assert 0.45 * uptake_bound < uptake < uptake_bound


# ---------------- temperature (Arrhenius law assumed) ----------------
def tau_at(temperature):
    k_eV = Boltzmann / elementary_charge
    return tau * np.exp(activation / k_eV * (1 / temperature - 1 / T))


# ---------------- output ----------------
print(f"film thickness L = {L:.0f} nm")
print(f"diffusivity D = {D_cm:.1e} cm^2/s")
print(f"diffusivity D = {D:.3f} nm^2/s")
print(f"anneal temperature = {T:.0f} K")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"L^2/D = {L**2 / D:.4g} s")
print(f"factor 4/pi^2 = {4 / np.pi**2:.4f}")
print(f"slowest time tau, formula = {tau:.5g} s")
print(f"slowest time tau, cells = {tau_numeric:.5g} s")
print(f"slowest time tau = {tau / 3600:.2f} h")
print(f"next mode time = {tau / 9:.4g} s")
print(f"slowest time, both faces open = {tau_two_open:.4g} s")
print(f"slowest time, film 10 % thicker = {tau_thick:.4g} s")
print(f"mean residence time, uniform start = {mean_time:.4g} s")
print(f"first-mode weight, uniform start = {8 / np.pi**2:.4f}")
print(f"retained at tau, uniform start = {retained(tau):.4f}")
for f, t in times.items():
    print(f"time to retained fraction {f:.3f} = {t:.4g} s")
for name, w, f in zip(("blocked", "open"), layer_weight, layer_fraction):
    print(f"start in 5 nm at {name} face: first-mode weight = {w:.4f}")
    print(f"start in 5 nm at {name} face: retained at tau = {f:.4f}")
print(f"hop length = {hop:.2f} nm")
print(f"tau, surface hop as in bulk = {surface_tau[0]:.4g} s")
print(f"extra surface barrier = {surface_barrier:.2f} eV")
print(f"tau with that surface barrier = {surface_tau[1]:.4g} s")
print(f"surface barrier for sL/D = 1: {limit_barrier:.3f} eV")
print(f"potential drop = {drop:.2f} V")
print(f"drop over thermal voltage p = {p_drop:.3f}")
print(f"tau, H+ driven to open face = {drift_tau[0]:.4g} s")
print(f"tau, H+ driven to blocked face = {drift_tau[1]:.4g} s")
print(f"trap attempt frequency = {attempt:.1e} 1/s")
print(f"trapped/free ratio = {trap_ratio:.1f}")
for e, rel, slow in zip(trap_energies, trap_release, trap_tau):
    print(f"trap {e:.1f} eV: release time = {rel:.3g} s")
    print(f"trap {e:.1f} eV: slowest loss time = {slow:.4g} s")
print(f"trap energy with release time tau = {equal_energy:.3f} eV")
print(f"leak velocity that cuts tau by 10 % = {leak:.3g} nm/s")
print(f"barrier diffusivity = {Db * 1e-14:.1e} cm^2/s")
print(f"barrier uptake by tau, upper bound = {100 * uptake_bound:.2f} %")
print(f"barrier uptake by tau, cells = {100 * uptake:.2f} %")
print(f"activation energy of D = {activation:.1f} eV")
print(f"tau at {T + 10:.0f} K = {tau_at(T + 10):.4g} s")
print(f"tau at 300 K = {tau_at(300.0):.2g} s")
print(f"tau at 300 K = {tau_at(300.0) / (365.25 * 86400):.2g} years")
print("all tests passed")
```

Output:

```
film thickness L = 50 nm
diffusivity D = 1.0e-15 cm^2/s
diffusivity D = 0.100 nm^2/s
anneal temperature = 473 K
thermal energy kT = 0.0408 eV
L^2/D = 2.5e+04 s
factor 4/pi^2 = 0.4053
slowest time tau, formula = 10132 s
slowest time tau, cells = 10132 s
slowest time tau = 2.81 h
next mode time = 1126 s
slowest time, both faces open = 2533 s
slowest time, film 10 % thicker = 1.226e+04 s
mean residence time, uniform start = 8333 s
first-mode weight, uniform start = 0.8106
retained at tau, uniform start = 0.2982
time to retained fraction 0.368 = 8006 s
time to retained fraction 0.100 = 2.12e+04 s
time to retained fraction 0.010 = 4.453e+04 s
start in 5 nm at blocked face: first-mode weight = 1.2680
start in 5 nm at blocked face: retained at tau = 0.4664
start in 5 nm at open face: first-mode weight = 0.0998
start in 5 nm at open face: retained at tau = 0.0367
hop length = 0.25 nm
tau, surface hop as in bulk = 1.023e+04 s
extra surface barrier = 0.10 eV
tau with that surface barrier = 1.134e+04 s
surface barrier for sL/D = 1: 0.216 eV
potential drop = 0.05 V
drop over thermal voltage p = 1.227
tau, H+ driven to open face = 6360 s
tau, H+ driven to blocked face = 1.724e+04 s
trap attempt frequency = 1.0e+13 1/s
trapped/free ratio = 1.0
trap 1.4 eV: release time = 82.6 s
trap 1.4 eV: slowest loss time = 2.031e+04 s
trap 1.7 eV: release time = 1.3e+05 s
trap 1.7 eV: slowest loss time = 1.407e+05 s
trap energy with release time tau = 1.596 eV
leak velocity that cuts tau by 10 % = 0.000282 nm/s
barrier diffusivity = 1.0e-18 cm^2/s
barrier uptake by tau, upper bound = 2.27 %
barrier uptake by tau, cells = 1.46 %
activation energy of D = 1.0 eV
tau at 483 K = 6097 s
tau at 300 K = 1.4e+10 s
tau at 300 K = 4.5e+02 years
all tests passed
```
